# How do LDA, a bounded GGA and an $s^{-1/2}$ GGA respond when a quasi-two-dimensional electron layer is changed?

I use a model of a thin semiconductor channel: quasi-2D jellium with $r_s^{2D}=4$, one parabolic valley, no spin polarization, zero temperature. The effective mass $m^*=0.2\,m_e$ and the relative permittivity $\varepsilon_r=10$, the same in channel and barriers, are assumed values. Hard walls at $x=0$ and $x=L$, with $L=20$ nm, give one occupied subband and the density

$$n(x)=\frac{2N}{L}\sin^2\frac{\pi x}{L},$$

where $N$ is the sheet density. I keep this profile and make one change at a time:

1. $L$ is divided by 8 at fixed $N$.
2. $N$ is divided by 64 at fixed $L$.
3. $\varepsilon_r$ is doubled at fixed $N$, $L$ and $m^*$.
4. The LDA is replaced by a GGA whose enhancement factor falls as $s^{-1/2}$, and change 1 is repeated.

Can the sign and size of the change in exchange energy per electron be predicted before any integral is done? Which changes make the LDA worse relative to exact exchange?

## Answer

**Thinning by 8 doubles the LDA exchange energy, while exact exchange stays below a finite ceiling in magnitude. Diluting by 64 makes every exchange energy smaller in magnitude, yet produces the same relative LDA error as the thinning. Doubling the permittivity halves all energies and leaves the relative error alone. An $s^{-1/2}$ tail removes the divergence.**

### The scaling argument

Write $C=e^2/(4\pi\varepsilon_0\varepsilon_r)$ and $A_x=\frac34(3/\pi)^{1/3}$. A GGA for exchange is

$$E_x=-CA_x\int n^{4/3}F_x(s)\,d^3r,\qquad s=\frac{|\nabla n|}{2(3\pi^2)^{1/3}n^{4/3}},$$

and $F_x=1$ is the LDA. Thinning the layer by a factor $\lambda$ means $n_\lambda(x)=\lambda n(\lambda x)$. The factor $n^{4/3}$ brings $\lambda^{4/3}$, and $dx$ brings $\lambda^{-1}$. The gradient grows as $\lambda^2$, so $s$ grows as $\lambda^{2-4/3}=\lambda^{2/3}$. Hence

$$E_x[n_\lambda]=-CA_x\,\lambda^{1/3}\int n^{4/3}F_x(\lambda^{2/3}s)\,d^3r .$$

The useful rearrangement is

$$\lambda^{1/3}F_x(\lambda^{2/3}s)=s^{-1/2}\Big[\sqrt{S}\,F_x(S)\Big]_{S=\lambda^{2/3}s}.$$

Take $F_x\ge0$, continuous, with a limit of $\sqrt S\,F_x(S)$ as $S\to\infty$, and a profile for which $\int n^{4/3}s^{-1/2}d^3r$ is finite. If the limit of $\sqrt S\,F_x(S)$ is infinite, the energy diverges. If it is zero, the energy vanishes. If it is a positive number $c$, the energy tends to a finite nonzero value. A finite nonzero 2D limit therefore requires $F_x\to c\,s^{-1/2}$.

For the sine-squared profile, with $\theta=\pi x/L$,

$$s=\sigma\frac{|\cos\theta|}{\sin^{5/3}\theta},\qquad \sigma=\frac{\pi}{(6\pi^2NL^2)^{1/3}},$$

and the energy per electron is

$$\epsilon_x=-\frac{CA_x2^{4/3}}{\pi}\left(\frac NL\right)^{1/3}\int_0^\pi\sin^{8/3}\theta\;F_x(s)\,d\theta .$$

### What exact exchange does

One subband is occupied if the Fermi energy $\hbar^2k_F^2/2m^*$ lies below the subband spacing $3\pi^2\hbar^2/2m^*L^2$, that is, if $k_FL<\sqrt3\,\pi$. Here $k_F=\sqrt{2\pi N}$, and the starting layer has $k_FL=2.67$. None of the changes raises this product.

The hard-wall well is then the Kohn–Sham potential of this density, and exact exchange is the Fock energy of its determinant. With in-plane wave vector $q=2k_Fu$, it is

$$\epsilon_x^{\rm exact}=-Ck_F\int_0^1 A(u)\,f(2k_FLu)\,du,$$

$$A(u)=\frac2\pi\left(\arccos u-u\sqrt{1-u^2}\right).$$

$A(u)$ is the overlap fraction of two Fermi discs displaced by $q$. The thickness enters through

$$f(v)=\int_0^1P(t)e^{-vt}dt,$$

$$P(t)=(1-t)(2+\cos2\pi t)+\frac{3}{2\pi}\sin2\pi t,$$

where $P(t)$ is the probability density for two independent positions drawn from the profile to lie a distance $tL$ apart.

Since $f\le1$ and $f\to1$ as $L\to0$, exact exchange rises in magnitude toward the ceiling

$$\epsilon_x^{2D}=-Ck_F\int_0^1A(u)\,du=-\frac{4Ck_F}{3\pi}.$$

For the starting layer, $N=2.84 \times 10^{11}$ cm$^{-2}$, the exact value is −6.24 meV and the ceiling is −8.17 meV. However thin the layer becomes at this $N$, exact exchange can grow by no more than a factor 1.31.

### Predictions before integrating

As the bounded GGA I take the PBE form

$$F_x=1+\kappa-\frac{\kappa}{1+\mu s^2/\kappa},$$

with $\kappa=0.804$ and $\mu=0.21951$. It increases with $s$ from 1 toward $1+\kappa$.

**Change 1: thinner by 8.** All exchange energies become more negative.

- The LDA grows by $8^{1/3}=2$.
- In the PBE form, $s$ also grows by $8^{2/3}=4$ everywhere, so $F_x$ cannot fall. The factor lies between 2 and $2(1+\kappa)=3.61$.
- Exact exchange grows by less than the factor 1.31 found above.

The gradient correction thus pushes the PBE form further in the direction in which the LDA already diverges.

**Change 2: more dilute by 64.** All exchange energies become less negative. The LDA scales as $N^{1/3}$ and drops to one quarter. The ceiling scales as $N^{1/2}$ and drops to one eighth.

There is a shortcut for the other columns. The ratio $\epsilon_x/\epsilon_x^{2D}$ depends on $N$ and $L$ through $NL^2$ alone: for a GGA because both $\sigma$ and $(N/L)^{1/3}/N^{1/2}=(NL^2)^{-1/6}$ do, and for exact exchange because $k_FL$ does. Dividing $N$ by 64 changes $NL^2$ exactly as dividing $L$ by 8 does. So each energy of change 2 is one eighth of its value in change 1, and the relative errors are identical.

**Change 3: permittivity doubled.** Every exchange energy contains $C$ as a prefactor, and neither $s$ nor $k_FL$ contains $\varepsilon_r$. All energies halve and all their ratios stay put.

The trap here is $r_s^{2D}$. It is measured in effective Bohr radii, so it falls from 4 to 2 although no electron has moved. In effective Hartree units, the factor $1/r_s^{2D}$ doubles while the Hartree itself falls to one quarter, and the product is again one half.

**Change 4: an $s^{-1/2}$ tail.** Take the model factor

$$F_x(s)=\left(1+\frac{s^2}{c^4}\right)^{-1/4}.$$

It equals 1 at $s=0$ and tends to $c\,s^{-1/2}$. Since $F_x\le1$, replacing the LDA by it makes the exchange energy less negative. Under thinning,

$$\lambda^{1/3}F_x(\lambda^{2/3}s)=\left(\lambda^{-4/3}+\frac{s^2}{c^4}\right)^{-1/4},$$

which increases with $\lambda$ but stays below $c\,s^{-1/2}$. The energy therefore still becomes more negative on thinning, now toward a finite limit.

That limit follows from inserting $c\,s^{-1/2}$ into the energy per electron. The powers of $L$ cancel:

$$\epsilon_x\to-\frac{3\sqrt3}{2\pi^2}\,cJ\,Ck_F,$$

$$J=\int_0^\pi\frac{\sin^{7/2}\theta}{|\cos\theta|^{1/2}}d\theta=\frac{\Gamma(1/4)\,\Gamma(9/4)}{\Gamma(5/2)}.$$

Equating this to $-4Ck_F/(3\pi)$ gives

$$c=\frac{8\pi}{9\sqrt3\,J}=0.522.$$

Because both sides are proportional to $k_F$, this one value serves every sheet density with the sine-squared profile. The starting energy with this factor is −4.78 meV, so thinning can raise it by no more than a factor 1.71.

### Calculation

The integrals give these exchange energies per electron, in meV. The column "Tail" is the model factor of change 4.

| Layer | LDA | PBE form | Tail | Exact | 2D ceiling |
|---|---:|---:|---:|---:|---:|
| Start | −6.23 | −6.70 | −4.78 | −6.24 | −8.17 |
| $L/8$ | −12.5 | −16.2 | −6.32 | −7.85 | −8.17 |
| $N/64$ | −1.56 | −2.02 | −0.791 | −0.981 | −1.02 |
| $2\varepsilon_r$ | −3.12 | −3.35 | −2.39 | −3.12 | −4.08 |
| $L/64$ | −24.9 | −39.6 | −7.23 | −8.13 | −8.17 |

The last row repeats the thinning by 8, as a mathematical continuation of the model.

For change 1, the growth factors are:

- LDA: 2
- PBE form: 2.42, inside the predicted interval
- Tail: 1.32, below its bound
- Exact: 1.26, below its bound

The ratio of LDA to exact exchange shows which changes matter for the error:

| Layer | LDA / exact |
|---|---:|
| Start | 0.999 |
| $L/8$ | 1.59 |
| $N/64$ | 1.59 |
| $2\varepsilon_r$ | 0.999 |
| $L/64$ | 3.07 |

Changes 1 and 2 move the energy in opposite directions but raise this ratio equally. Change 3 alters the energy and not the ratio. The sign of an energy change therefore does not tell you whether the functional has become worse; the change in the distance of its ratio to exact exchange from 1 does.

### If the exponent of the tail is changed

Suppose $F_x$ falls as $s^{-p}$ with $0\le p<1$. The upper limit on $p$ keeps the integral finite at the density maximum, where $s=0$. The leading energy of a very thin layer then scales as

$$\lambda^{1/3}\lambda^{-2p/3}=\lambda^{(1-2p)/3}.$$

A further thinning by 8 multiplies it by $2^{1-2p}$. For $p=1/4$ this is $\sqrt2$, and the energy still diverges. For $p=3/4$ it is $1/\sqrt2$, and the energy dies away. At $p=1/2$ the factor is 1, which is the response that a finite, nonzero two-dimensional exchange energy demands.